Dear colleague,

The antimony that you supply to a GaAsSb/GaAs quantum well during $N$ monolayers ends up in more than $N$ monolayers if part of it moves from each finished layer into the next. Let that part be a fixed fraction $R$ of the Sb at the surface, with $0<R<1$. The Sb fraction in monolayer $n$ is then
\begin{equation}
x_n=\begin{cases}
x_0\,(1-R^{n}), & 1\le n\le N,\\
x_0\,(1-R^{N})\,R^{\,n-N}, & n>N,
\end{cases}
\label{profile}
\end{equation}
and the segregation length, over which the tail falls by a factor $e$, is
\begin{equation}
L=-\frac{d}{\ln R},
\label{length}
\end{equation}
where $d$ is the layer spacing and $x_0$ the amount of Sb supplied per layer.

\section*{Conventions and the common rule}

Growth runs along $[001]$. In the zinc-blende stacking, planes of group-III sites and planes of group-V sites alternate along this direction. One monolayer means one group-III plane together with one group-V plane, and $d$ is the distance between successive group-V planes, taken to be the same in the well and in the GaAs around it. Monolayers are numbered upward: $n=1$ is the first one grown with the Sb supply open, and $n=N$ is the last.

All amounts of Sb are counted in units of the number of group-V sites in one monolayer. Thus $x_n$ is the fraction of group-V sites held by Sb in layer $n$ after that layer has been buried, and As holds the other sites. The amount $x_0$ counts the Sb that arrives and stays. Sb that leaves the surface on arrival is not part of $x_0$, and Sb that has been counted does not desorb later. The supply to layer $n$ is therefore
\begin{equation}
f_n=x_0\ \ (1\le n\le N),\qquad f_n=0\ \ \text{otherwise}.
\label{supply}
\end{equation}

When monolayer $n$ is complete, it holds an amount $s_n$ of Sb, which I call the surface pool. It consists of the Sb supplied with layer $n$ and the Sb that has come up from below. While monolayer $n+1$ grows, the amount $Rs_n$ moves up into it, and As takes the vacated sites. The amount $(1-R)s_n$ stays in layer $n$ for good. Freshly supplied Sb is thus subject to the rule from the next monolayer on.

Two conditions belong to this rule. The cap must continue above every layer whose composition you read, because the topmost layer of a finished crystal still holds its whole pool $s_n$ and not the part $(1-R)s_n$. The pool must also fit on the sites of one layer, so that $s_n\le 1$. The first derivation shows that $x_0\le 1-R$ is sufficient for this.

\section*{First derivation: balance of the surface pool}

The pool after layer $n$ has two sources: the part of the previous pool that moved up, and the new supply. Since the GaAs below the well is free of Sb, the balance and its starting value are
\begin{equation}
s_n=R\,s_{n-1}+f_n,\qquad s_0=0.
\label{balance}
\end{equation}
The next monolayer leaves behind
\begin{equation}
x_n=(1-R)\,s_n .
\label{left}
\end{equation}

\textbf{Inside the well.} Here $f_n=x_0$. A pool that no longer changed from layer to layer would have the value $s_*$ with $s_*=Rs_*+x_0$, which gives
\begin{equation}
s_*=\frac{x_0}{1-R}.
\label{steady}
\end{equation}
Subtracting this steady balance from \eqref{balance} removes the supply term:
\begin{equation}
s_n-s_*=R\,(s_{n-1}-s_*).
\end{equation}
The distance from the steady pool shrinks by the factor $R$ at each layer. It starts at $s_0-s_*=-s_*$, so after $n$ layers it is $-R^n s_*$, and
\begin{equation}
s_n=\frac{x_0\,(1-R^n)}{1-R},\qquad 0\le n\le N.
\label{pool}
\end{equation}
Multiplication by $1-R$, as \eqref{left} requires, gives the first line of \eqref{profile}. Because $R^n>0$, the pool stays below $s_*$, and $x_0\le 1-R$ makes $s_*\le 1$. This is the sufficient condition stated above.

\textbf{Above the well.} Here $f_n=0$, and \eqref{balance} reduces to $s_n=Rs_{n-1}$. Starting from the pool at the end of the well, one has
\begin{equation}
s_n=R^{\,n-N}s_N=\frac{x_0\,(1-R^N)}{1-R}\,R^{\,n-N},\qquad n\ge N.
\end{equation}
Multiplication by $1-R$ gives the second line of \eqref{profile}. The first line rises with $n$ and the second falls, so the Sb fraction peaks in layer $N$, at $x_N=x_0(1-R^N)$. This peak lies below $x_0$.

\textbf{The length.} Put layer $n$ at height $z_n=nd$. From layer $N$ upward each layer holds $R$ times the Sb of the layer below it. Writing the tail as
\begin{equation}
x_n=x_N\,e^{-(z_n-z_N)/L}
\end{equation}
requires $e^{-d/L}=R$, which is \eqref{length}. Since $\ln R<0$, the length is positive. The same length governs the lower interface, where the shortfall is $x_0-x_n=x_0R^n=x_0e^{-z_n/L}$.

\textbf{Conservation.} Equations \eqref{balance} and \eqref{left} together give $x_n=f_n+Rs_{n-1}-Rs_n$. Summed from layer 1 to a layer $M>N$, the pool terms cancel in pairs and leave
\begin{equation}
\sum_{n=1}^{M}x_n=Nx_0-R\,s_M .
\end{equation}
As $M$ grows, $s_M$ tends to zero and the sum tends to $Nx_0$. All the Sb that was supplied is found in the profile. What the well lacks is in the tail, and its amount is $Rs_N$.

\section*{Second derivation: the history of one atom}

Now follow a single Sb atom that arrives with layer $m$, and let $J$ be the number of monolayers it climbs before it is buried. The rule for the atom is this: whenever a new monolayer grows, an atom that is still at the surface moves up with probability $R$, whatever it did before.

To climb at least $k$ layers the atom must move up $k$ times in succession. Hence
\begin{equation}
P(J\ge k)=R^k,\qquad k=0,1,2,\dots
\label{survive}
\end{equation}
The probability of a climb by $k$ layers and no more is the difference of two such terms:
\begin{equation}
P(J=k)=R^k-R^{k+1}=(1-R)R^k .
\label{climb}
\end{equation}
Since $R^k\to 0$ for growing $k$, the atom is buried with probability one.

Let a monolayer have $A$ group-V sites. Each layer of the well then receives $Ax_0$ Sb atoms. An atom that arrived with layer $m$ lies in layer $n$ if $J=n-m$. Adding the expected numbers from all supplied layers at or below $n$, and dividing by $A$, gives
\begin{equation}
x_n=x_0\sum_{m=1}^{\min(n,N)}P(J=n-m).
\label{add}
\end{equation}
Expected numbers add whether or not the atoms move independently of each other.

\textbf{Inside the well.} For $n\le N$ the index $m$ runs from 1 to $n$, so the required climb $n-m$ takes each value from 0 to $n-1$ once. The sum is the probability that an atom climbs fewer than $n$ layers:
\begin{equation}
\frac{x_n}{x_0}=1-P(J\ge n)=1-R^n .
\end{equation}
The missing part $R^n$ has a direct meaning: it is the Sb that would have come from layers below the first one, had the supply been open there.

\textbf{Above the well.} For $n>N$ the index $m$ runs from 1 to $N$, and the required climb takes each value from $n-N$ to $n-1$ once. The sum is now
\begin{equation}
\frac{x_n}{x_0}=P(J\ge n-N)-P(J\ge n)=R^{\,n-N}-R^n=(1-R^N)R^{\,n-N}.
\end{equation}
These two results are the two lines of \eqref{profile}.

\textbf{The length.} Climbing $k$ layers means rising by $kd$. Equation \eqref{survive} reads $P(J\ge k)=e^{-kd/L}$ with $L=-d/\ln R$. In this derivation $L$ is the rise over which the probability of still being at the surface falls by a factor $e$, with the exponential continued between whole layers.

\textbf{The mean climb.} The mean of a non-negative whole number is the sum of its probabilities $P(J\ge k)$ over $k\ge1$, so that
\begin{equation}
\langle J\rangle=\sum_{k=1}^{\infty}R^k=\frac{R}{1-R}.
\label{mean}
\end{equation}
Every supplied atom has this mean climb. The centre of mass of the Sb therefore lies higher than that of the intended rectangular well by $d\,R/(1-R)$, whatever the value of $N$. This shift differs from $L$. The inequality $\ln y<y-1$, valid for positive $y\ne1$, gives for $y=1/R$ and for $y=R$ the two bounds
\begin{equation}
\frac{R}{1-R}<\frac{L}{d}<\frac{1}{1-R}.
\label{bounds}
\end{equation}

\section*{What each route assumes}

\textbf{Both routes} take $R$ to be the same at every layer, in the well and in the cap. This implies that $R$ does not depend on the amount of Sb at the surface, because the pool changes during growth. Both take exchange to act between the topmost layer and the one growing on it, so that a buried atom stays where it is. Both assume a constant supply during $N$ whole monolayers, a surface free of Sb at the start, no later desorption and $s_n\le1$. The conversion from layer number to length needs one common spacing $d$.

\textbf{The balance} needs the total that moves up, and nothing about which atoms make up this total. Suppose, for instance, that the Sb buried in a layer is taken first from the Sb that arrived with this same layer. Layer $n$ of the well buries $x_0(1-R^n)$, which is less than the $x_0$ that arrived with it. Every Sb atom found inside the well has then not climbed at all. The surplus $x_0R^n$ from each layer floats until the well is finished, and after layer $n$ these surpluses add up to
\begin{equation}
\sum_{m=1}^{n}x_0R^m=\frac{R\,x_0(1-R^n)}{1-R}=R\,s_n ,
\end{equation}
as the balance demands. The profile is again \eqref{profile}, although the single atoms do not obey \eqref{climb}: of the atoms that arrive with layer 2, the fraction buried there is $1-R^2$ instead of $1-R$.

\textbf{The atomic history} needs more. Each surface atom must have the same probability of moving up, regardless of its age. In return it yields the distribution of climbs, which the profile by itself does not determine, as the example shows. The mean climb over all atoms is safe from this ambiguity, since it follows from the centre of mass of the profile.

The two routes also differ in what $x_n$ stands for. The balance treats amounts as continuous quantities that obey the rule without scatter. The atomic history gives expected values. If one adds the premise that the atoms move independently, the number of Sb atoms in layer $n$ is a sum of independent yes-or-no events. Its variance is then at most its mean $Ax_n$, and the relative root-mean-square scatter of the count is at most $1/\sqrt{Ax_n}$.

Finally, the routes respond differently if $R$ is allowed to depend on the pool. Equation \eqref{balance} still holds with $R(s_{n-1})$ in place of $R$, and it can be stepped forward layer by layer. The fate of one atom then depends on how many others are present, and \eqref{survive} no longer follows.

\section*{A model well in numbers}

Take a model GaAsSb/GaAs well with $N=10$ and $x_0=0.1$, an assumed segregation fraction $R=0.8$ and an assumed layer spacing $d=0.28$~nm. The results belong to this model. The steady pool is $s_*=0.500$, which is below one monolayer as required. The profile is:

\begin{center}
\begin{tabular}{rccc}
$n$ & supply $f_n$ & pool $s_n$ & fraction $x_n$\\ \hline
1 & 0.1 & 0.1000 & 0.0200\\
2 & 0.1 & 0.1800 & 0.0360\\
5 & 0.1 & 0.3362 & 0.0672\\
10 & 0.1 & 0.4463 & 0.0893\\
11 & 0 & 0.3571 & 0.0714\\
15 & 0 & 0.1462 & 0.0292\\
20 & 0 & 0.0479 & 0.0096
\end{tabular}
\end{center}

The segregation length is $L=1.25$~nm, or 4.48 layers. The centre of mass is shifted upward by 1.12~nm, or 4 layers, in agreement with the lower bound in \eqref{bounds}. Of all the Sb supplied, the fraction $Rs_N/(Nx_0)=0.357$ lies above layer $N$.

\section*{Reading $R$ from your profile}

Two layers $p<q$ in the tail, both at or above layer $N$, determine $R$ without knowledge of $x_0$. Dividing their fractions gives $x_q/x_p=R^{\,q-p}$, hence
\begin{equation}
R=\left(\frac{x_q}{x_p}\right)^{1/(q-p)},\qquad
L=\frac{(q-p)\,d}{\ln(x_p/x_q)} .
\end{equation}
The supply then follows from the second line of \eqref{profile}:
\begin{equation}
x_0=\frac{x_p}{(1-R^N)\,R^{\,p-N}} .
\end{equation}
As an exercise, take a second model well with the same $N$ and $d$, and the made-up readings $x_{12}=0.06$ and $x_{18}=0.015$. They give $R=0.794$, $L=1.21$~nm and $x_0=0.106$. The lower interface has not entered so far, so it provides a test: the first layer must hold $x_1=x_0(1-R)=0.0218$. A reading there that differs from this value by more than the sum of two error bounds, that of the reading itself and that of the prediction from $x_{12}$ and $x_{18}$, contradicts at least one of the common premises.

\section*{Sharpening the lower interface}

The shortfall $x_0R^n$ in the well arises because the pool has to fill up. It vanishes if you bring the pool to $s_*$ at once, by supplying an extra amount $b$ of Sb together with layer 1. The condition $x_0+b=s_*$ gives
\begin{equation}
b=\frac{R\,x_0}{1-R}.
\end{equation}
The balance \eqref{balance} then keeps $s_n=s_*$ through the well, and $x_n=x_0$ for every layer from 1 to $N$. The atomic history agrees: the extra atoms contribute $b\,P(J=n-1)=x_0R^n$ to layer $n$, which is the shortfall. In the first model well, $b=0.400$.

The upper interface does not become sharper. Its tail is now $x_n=x_0R^{\,n-N}$, with the same length $L$ and an amplitude larger by the factor $1/(1-R^N)=1.12$. The extra dose thus makes the lower interface abrupt and adds the amount $bR^N=0.0429$ to the Sb above the well.